# Early Capture of a Deposition Pulse by Two Absorbing Terrace Edges: test program

```python
"""
Result under test: after an instantaneous uniform pulse on a terrace of width L
with two perfectly absorbing edges, the captured fraction F(t) starts as
    F = 4 sqrt(D t / pi) / L,
with exact form (tau = D t / L^2)
    F = 4 sqrt(tau/pi) + 8 sqrt(tau) sum_m (-1)^m ierfc(m / (2 sqrt(tau))).
Symbols: D diffusion constant across the steps, t time after the pulse,
ell = D/k attachment length of an edge with rate constant k (0 = perfect sink),
hop = hopping rate per direction, a = site spacing, D = hop a^2.
Reference values come from diagonalizing discrete diffusion operators.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx


def spectrum(cells, hop, loss_left, loss_right):
    """Decay rates and modes of a hopping chain with losses at its two ends."""
    diagonal = np.full(cells, 2.0 * hop)
    diagonal[0] = hop + loss_left
    diagonal[-1] = hop + loss_right
    return eigh_tridiagonal(diagonal, np.full(cells - 1, -hop))


def terrace(ell_left=0.0, ell_right=0.0, cells=800):
    """Finite-volume diffusion operator for L = 1, D = 1."""
    h = 1.0 / cells
    return spectrum(cells, 1.0 / h**2,
                    1.0 / (h * (h / 2 + ell_left)),
                    1.0 / (h * (h / 2 + ell_right)))


def mode_weights(modes):
    return modes.sum(axis=0)**2 / modes.shape[0]


def captured(system, time):
    """Fraction lost through the ends from a uniform start."""
    rates, modes = system
    return float(np.sum(mode_weights(modes) * -np.expm1(-rates * time)))


def ierfc(z):
    return np.exp(-z**2) / np.sqrt(np.pi) - z * erfc(z)


def early_law(tau):
    return 4 * np.sqrt(tau / np.pi)


def exact_series(tau):
    m = np.arange(1, 61)
    terms = (-1.0)**m * ierfc(m / (2 * np.sqrt(tau)))
    return early_law(tau) + 8 * np.sqrt(tau) * terms.sum()


def attachment_deficit(tau, ell):
    """Early-time reduction of F by one edge of attachment length ell (L = D = 1)."""
    return ell * (1 - erfcx(np.sqrt(tau) / ell))


# ---- perfect sinks: profile, capture rate, transform, series, error bound ----
perfect = terrace()
rates, modes = perfect
weights = mode_weights(modes)

tau_test = 0.005
x = (np.arange(800) + 0.5) / 800
density = modes @ (np.exp(-rates * tau_test) * modes.sum(axis=0))
near = x < 0.25
profile_error = np.max(np.abs(density - erf(x / (2 * np.sqrt(tau_test))))[near])
assert profile_error < 5e-5

capture_rate = np.sum(weights * rates * np.exp(-rates * tau_test))
assert abs(capture_rate / (2 / np.sqrt(np.pi * tau_test)) - 1) < 3e-4

for s in (1.0, 10.0, 100.0):
    transform = np.sum(weights * rates / (s * (s + rates)))
    assert abs(transform / (2 * np.tanh(np.sqrt(s) / 2) / s**1.5) - 1) < 2e-4

# the relative grid error of F is about (cell width)^2 / (16 tau), hence the tolerance
tau_table = (0.001, 0.01, 0.05, 0.1, 0.2, 0.5)
for tau in tau_table:
    assert abs(captured(perfect, tau) / exact_series(tau) - 1) < 3e-4
assert abs(captured(perfect, 0.001) / early_law(0.001) - 1) < 3e-4

for tau in (0.2, 0.5):
    excess = early_law(tau) - captured(perfect, tau)
    assert 0 < excess < 8 * np.sqrt(tau) * ierfc(1 / (2 * np.sqrt(tau)))

tau_one_percent = brentq(
    lambda tau: early_law(tau) / exact_series(tau) - 1.01, 0.02, 0.3)
assert abs(early_law(tau_one_percent) / captured(perfect, tau_one_percent)
           - 1.01) < 1e-4
tau_full = np.pi / 16
assert captured(perfect, tau_full) < 0.95

# ---- finite attachment at one edge, then at both edges ----
one_slow_edge = terrace(ell_right=0.03)
for tau in (4e-4, 0.02):
    predicted = early_law(tau) - attachment_deficit(tau, 0.03)
    assert abs(captured(one_slow_edge, tau) / predicted - 1) < 1.5e-3
two_slow_edges = terrace(0.5, 0.5)
ratio_slow = captured(two_slow_edges, 4e-4) / captured(two_slow_edges, 1e-4)
ratio_perfect = captured(perfect, 0.02) / captured(perfect, 0.005)
assert 3.9 < ratio_slow < 4.0
assert abs(ratio_perfect - 2) < 2e-3

# ---- worked example: rough values for Ga adatoms on vicinal GaAs(001) ----
temperature = 850.0        # K
hop_barrier = 1.5          # eV
edge_barrier = 0.1         # eV, extra barrier at the descending edge
desorption_barrier = 2.5   # eV
prefactor = 1e13           # 1/s
spacing = 4.0              # angstrom
sites = 100                # terrace width in site spacings
coverage = 1e-5            # adatoms per site in the pulse
pulse_time = 1e-4          # s
time = 0.015               # s

kT = const.k * temperature / const.e
hop_rate = prefactor * np.exp(-hop_barrier / kT)
width = sites * spacing
D = hop_rate * spacing**2
D_SI = D * const.angstrom**2
D_atomic = D_SI / (const.hbar / const.m_e)
tau_ex = D * time / width**2
F_law = early_law(tau_ex)
F_exact = exact_series(tau_ex)
F_grid = captured(perfect, tau_ex)
grid_shift = F_grid - captured(terrace(cells=400), tau_ex)
assert abs(F_grid / F_exact - 1) < 1e-4

# hopping model: an atom that lands on the step site counts as captured
def lattice_fraction(barrier):
    chain = spectrum(sites - 1, hop_rate, hop_rate,
                     hop_rate * np.exp(-barrier / kT))
    return (1 + (sites - 1) * captured(chain, time)) / sites


F_lattice = lattice_fraction(0.0)
F_barrier = lattice_fraction(edge_barrier)
assert abs(F_lattice / F_exact - 1) < 1e-3
ell = spacing * (np.exp(edge_barrier / kT) - 1)
deficit = attachment_deficit(tau_ex, ell / width)
# continuum and lattice differ by at most the next order in the site spacing
next_order = ell * spacing / (width * np.sqrt(np.pi * D * time))
assert abs((F_lattice - F_barrier) - deficit) < next_order
chain = spectrum(sites - 1, hop_rate, hop_rate, hop_rate)
few_hops = 0.01
assert abs(captured(chain, few_hops / hop_rate)
           / (2 * few_hops / (sites - 1)) - 1) < 0.01


# pulse of finite duration, time counted from its start
def pulse_loss(duration):
    nodes, node_weights = np.polynomial.legendre.leggauss(16)
    arrival = duration * (nodes + 1) / 2
    values = [captured(perfect, D * (time - u) / width**2) for u in arrival]
    return 1 - np.dot(node_weights, values) / 2 / F_grid


assert abs(pulse_loss(0.1 * time) / 0.025 - 1) < 0.05
loss_from_pulse = pulse_loss(pulse_time)
assert abs(loss_from_pulse / (pulse_time / (4 * time)) - 1) < 0.05

# encounters within the pulse, assuming equal hop rates along and across the
# steps: the relative walk of two adatoms then makes 8 hops per 1/hop_rate;
# partners met = coverage * distinct sites touched or adjacent to the walk.
# Hopping on GaAs(001) is anisotropic: an along-step barrier lower by 0.3 eV
# would raise the count to about 0.057, above the limit of 0.05 used below
random = np.random.default_rng(7)
relative_hops = int(round(8 * hop_rate * time))
moves = np.array([[1, 0], [-1, 0], [0, 1], [0, -1]])
cross = np.vstack([[[0, 0]], moves])
areas = []
for _ in range(300):
    steps = moves[random.integers(0, 4, relative_hops)]
    path = np.vstack([[[0, 0]], np.cumsum(steps, axis=0)])
    touched = (path[:, None, :] + cross[None, :, :]).reshape(-1, 2)
    areas.append(len(np.unique(touched[:, 0] * 100003 + touched[:, 1])))
partners = coverage * np.mean(areas)
partners_error = coverage * np.std(areas, ddof=1) / np.sqrt(len(areas))
desorbed = prefactor * np.exp(-desorption_barrier / kT) * time
step_advance = coverage * F_exact * width
barrier_factor = early_law(D * np.exp(-0.1 / kT) * time / width**2) / F_law
assert max(partners, desorbed, step_advance / width) < 0.05

print("tau = D t/L^2: early law, exact series, diagonalization (fractions)")
for tau in tau_table:
    print(f"  {tau:5.3f}: {early_law(tau):.5f} {exact_series(tau):.5f}"
          f" {captured(perfect, tau):.5f}")
print(f"tau where early law is 1% too high: {tau_one_percent:.4f}")
print(f"tau where early law reaches 1: {tau_full:.4f}")
print(f"true captured fraction there: {exact_series(tau_full):.4f}")
print(f"F(4t)/F(t), perfect sinks: {ratio_perfect:.4f}")
print(f"F(4t)/F(t), slow attachment (ell = L/2): {ratio_slow:.4f}")
print("Example: Ga on vicinal GaAs(001), rough inputs")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"hop barrier: {hop_barrier:.2f} eV")
print(f"extra barrier at descending edge: {edge_barrier:.2f} eV")
print(f"desorption barrier: {desorption_barrier:.2f} eV")
print(f"prefactor: {prefactor:.1e} 1/s")
print(f"site spacing: {spacing:.1f} angstrom")
print(f"terrace width: {width:.0f} angstrom = {width / 10:.0f} nm")
print(f"pulse coverage: {coverage:.1e} adatoms per site")
print(f"pulse duration: {pulse_time * 1e3:.2f} ms")
print(f"observation time: {time * 1e3:.1f} ms")
print(f"hop rate per direction: {hop_rate:.4e} 1/s")
print(f"D: {D:.4e} angstrom^2/s = {D_SI * 1e4:.3e} cm^2/s")
print(f"D in atomic units (hbar/m_e): {D_atomic:.3e}")
print(f"diffusion length sqrt(D t): {np.sqrt(D * time):.2f} angstrom")
print(f"terrace time L^2/D: {width**2 / D * 1e3:.1f} ms")
print(f"tau at observation time: {tau_ex:.5f}")
print(f"captured fraction, early law: {F_law:.5f}")
print(f"captured fraction, exact series: {F_exact:.5f}")
print(f"captured fraction, diagonalization: {F_grid:.5f}")
print(f"grid shift, 400 to 800 cells: {grid_shift:.1e}")
print(f"captured fraction, hopping model: {F_lattice:.5f}")
print(f"same with edge barrier: {F_barrier:.5f}")
print(f"attachment length ell: {ell:.2f} angstrom")
print(f"time ell^2/D: {ell**2 / D * 1e3:.3f} ms")
print(f"drop of F by edge barrier, hopping: {F_lattice - F_barrier:.5f}")
print(f"drop of F by edge barrier, formula: {deficit:.5f}")
print(f"relative drop by edge barrier: {100 * (1 - F_barrier / F_lattice):.2f} %")
print(f"relative drop by pulse duration, perfect sinks: {100 * loss_from_pulse:.3f} %")
print(f"mean pulse partners met per adatom, isotropic hopping: {partners:.5f} +- {partners_error:.5f}")
print(f"desorbed fraction, upper estimate: {desorbed:.1e}")
print(f"step advance by observation time: {step_advance:.5f} angstrom")
print(f"factor on F if hop barrier is 0.1 eV higher, perfect sinks: {barrier_factor:.3f}")
print("verified")
```

It prints:

```
tau = D t/L^2: early law, exact series, diagonalization (fractions)
  0.001: 0.07136 0.07136 0.07136
  0.010: 0.22568 0.22568 0.22567
  0.050: 0.50463 0.50409 0.50409
  0.100: 0.71365 0.69788 0.69788
  0.200: 1.00925 0.88740 0.88740
  0.500: 1.59577 0.99417 0.99417
tau where early law is 1% too high: 0.0797
tau where early law reaches 1: 0.1963
true captured fraction there: 0.8833
F(4t)/F(t), perfect sinks: 2.0000
F(4t)/F(t), slow attachment (ell = L/2): 3.9414
Example: Ga on vicinal GaAs(001), rough inputs
temperature: 850 K
thermal energy kT: 0.07325 eV
hop barrier: 1.50 eV
extra barrier at descending edge: 0.10 eV
desorption barrier: 2.50 eV
prefactor: 1.0e+13 1/s
site spacing: 4.0 angstrom
terrace width: 400 angstrom = 40 nm
pulse coverage: 1.0e-05 adatoms per site
pulse duration: 0.10 ms
observation time: 15.0 ms
hop rate per direction: 1.2772e+04 1/s
D: 2.0436e+05 angstrom^2/s = 2.044e-11 cm^2/s
D in atomic units (hbar/m_e): 1.765e-11
diffusion length sqrt(D t): 55.37 angstrom
terrace time L^2/D: 782.9 ms
tau at observation time: 0.01916
captured fraction, early law: 0.31237
captured fraction, exact series: 0.31237
captured fraction, diagonalization: 0.31237
grid shift, 400 to 800 cells: 4.8e-06
captured fraction, hopping model: 0.31247
same with edge barrier: 0.28783
attachment length ell: 11.67 angstrom
time ell^2/D: 0.666 ms
drop of F by edge barrier, hopping: 0.02464
drop of F by edge barrier, formula: 0.02577
relative drop by edge barrier: 7.89 %
relative drop by pulse duration, perfect sinks: 0.167 %
mean pulse partners met per adatom, isotropic hopping: 0.00803 +- 0.00008
desorbed fraction, upper estimate: 2.3e-04
step advance by observation time: 0.00125 angstrom
factor on F if hop barrier is 0.1 eV higher, perfect sinks: 0.505
verified
```
